# Sheet current and transverse spin density in an ideal topological-insulator cone

In the ideal surface cone of a topological insulator, the operator for electric current is the in-plane spin operator turned by a right angle and multiplied by a constant. Sheet current $\mathbf J$ and spin density $\mathbf S$ (angular momentum per area) therefore satisfy

$$
\mathbf J=-\frac{2ev}{\hbar}\,\mathbf S\times\hat{\mathbf z},
\qquad
\mathbf S_\parallel=-\frac{\hbar}{2ev}\,\hat{\mathbf z}\times\mathbf J ,
\tag{1}
$$

where $e>0$, the electron has charge $-e$, $v$ is the surface speed, $\hat{\mathbf z}$ is the outward normal and $\mathbf S_\parallel$ is the in-plane part of $\mathbf S$. The constant contains no scattering time, temperature or carrier density. In a transport problem, $\mathbf J$ and $\mathbf S$ mean the changes produced by the electric field, for a reason that appears below when the filled states are counted.

The Hamiltonian for one electron on one face is

$$
H=\hbar v\,(k_x\sigma_y-k_y\sigma_x)+V(\mathbf r,t)+\Delta\,\mathbf m(\mathbf r,t)\cdot\boldsymbol\sigma ,
\qquad \mathbf k=-i\nabla .
\tag{2}
$$

Here $V$ is any scalar potential, including disorder, and $\Delta$ is the exchange energy that couples the electrons to a magnet whose moment points along the unit vector $\mathbf m$. The kinetic term is linear in $\mathbf k$ and isotropic, and neither $V$ nor the exchange term contains $\mathbf k$. These are the assumptions that matter. The matrices $\boldsymbol\sigma$ are treated as the electron spin, with $\mathbf S=(\hbar/2)\langle\psi^\dagger\boldsymbol\sigma\psi\rangle$; in a real material the true spin is smaller, as discussed with the example.

The current follows from charge conservation. The Schrödinger equation $i\hbar\,\partial_t\psi=H\psi$ and its adjoint read

$$
\begin{aligned}
\partial_t\psi&=-v(\sigma_y\partial_x-\sigma_x\partial_y)\psi-\frac{i}{\hbar}(V+\Delta\,\mathbf m\cdot\boldsymbol\sigma)\psi,\\
\partial_t\psi^\dagger&=-v(\partial_x\psi^\dagger\sigma_y-\partial_y\psi^\dagger\sigma_x)+\frac{i}{\hbar}\psi^\dagger(V+\Delta\,\mathbf m\cdot\boldsymbol\sigma).
\end{aligned}
$$

Multiply the first line by $\psi^\dagger$ from the left and the second by $\psi$ from the right, and add. The potential and exchange terms cancel because they are Hermitian and contain no derivative. The remaining terms combine by the product rule:

$$
\partial_t(\psi^\dagger\psi)
=-v\left[\partial_x(\psi^\dagger\sigma_y\psi)-\partial_y(\psi^\dagger\sigma_x\psi)\right]
=-v\,\nabla\cdot\left[\psi^\dagger(\boldsymbol\sigma\times\hat{\mathbf z})\psi\right],
\tag{3}
$$

since $\boldsymbol\sigma\times\hat{\mathbf z}=(\sigma_y,-\sigma_x,0)$. For a localized packet moving in a potential and an exchange field, the two sides of (3), computed separately on a grid with $\hbar=v=1$, differ by at most $2.6\times10^{-15}$.

Conservation alone fixes a current only up to a divergence-free field. The coupling to a vector potential $\mathbf A$ removes this freedom. For charge $-e$ the replacement is $\mathbf k\to\mathbf k+e\mathbf A/\hbar$, which adds to the energy

$$
\delta\langle H\rangle=ev\int d^2r\;\psi^\dagger(A_x\sigma_y-A_y\sigma_x)\psi .
$$

The charge current density is minus the derivative of the energy with respect to $\mathbf A$:

$$
\mathbf j(\mathbf r)=-\frac{\delta\langle H\rangle}{\delta\mathbf A(\mathbf r)}
=-ev\,\psi^\dagger(\boldsymbol\sigma\times\hat{\mathbf z})\psi .
\tag{4}
$$

There is no term proportional to $\mathbf A$ in $\mathbf j$, because $H$ is linear in $\mathbf k$. The velocity operator agrees: with $[k_x,x]=-i$,

$$
\dot x=\frac{i}{\hbar}[H,x]=\frac{i}{\hbar}\,\hbar v\sigma_y(-i)=v\sigma_y ,
\qquad \dot y=-v\sigma_x .
$$

Equation (4) is the convective current. A Zeeman coupling of the spin to $\nabla\times\mathbf A$ would add the curl of the spin magnetization, which vanishes where that magnetization is uniform.

Averaging (4) over any pure or mixed state, with $\langle\psi^\dagger\boldsymbol\sigma\psi\rangle=2\mathbf S/\hbar$, gives the first form of (1). In components,

$$
J_x=-\frac{2ev}{\hbar}S_y,\qquad J_y=\frac{2ev}{\hbar}S_x .
$$

Hence $\hat{\mathbf z}\times\mathbf J=(-J_y,J_x,0)=-(2ev/\hbar)(S_x,S_y,0)$, which is the second form. A current along $+x$ carries spin along $-y$.

For many electrons the operators are sums over particles. A repulsion that depends on positions alone commutes with every position and is untouched by $\mathbf A$, so it adds nothing to the current operator. The $v$ in (1) is then the parameter in $H$; the repulsion renormalizes the quasiparticle speed, so a measured surface speed can differ from it. This was tested on two interacting electrons with disorder and exchange, restricted to nine plane waves, in units $\hbar=v=e=1$. The derivative of the ground-state energy with respect to a uniform $\mathbf A$, taken at $\mathbf A=(0.13,-0.21)$, gives $\mathbf J=(1.06307,-1.33259)$, and the eigenvector gives $\langle\boldsymbol\sigma\rangle=(-1.33259,-1.06307,-0.49726)$. The in-plane components obey $\langle\sigma_x\rangle=J_y$ and $\langle\sigma_y\rangle=-J_x$, as (1) requires.

The third component, $-0.49726$, is not determined by the current. A clean cone with $\mathbf m=\hat{\mathbf z}$ shows how it enters. There $H=\mathbf d\cdot\boldsymbol\sigma$ with $\mathbf d=(-\hbar vk_y,\hbar vk_x,\Delta)$, and in the upper band the spin points along $\mathbf d$:

$$
E=\sqrt{(\hbar vk)^2+\Delta^2},\qquad
|\langle\boldsymbol\sigma_\parallel\rangle|=\frac{\hbar vk}{E},\qquad
\langle\sigma_z\rangle=\frac{\Delta}{E}.
$$

The group speed is $\hbar^{-1}\partial E/\partial k=v\,\hbar vk/E=v|\langle\boldsymbol\sigma_\parallel\rangle|$. The gap tilts the spin out of the plane and slows the electron by the same factor, so (1) survives although the energy is no longer linear in $k$.

A kinetic calculation with $\Delta=0$ shows how a field produces the two densities. In the upper branch, at angle $\varphi$ of $\mathbf k$, the velocity is $v(\cos\varphi,\sin\varphi)$ and $\langle\boldsymbol\sigma\rangle=(-\sin\varphi,\cos\varphi,0)$. A field $\mathcal E$ along $x$ and a transport time $\tau$ displace the Fermi disc by $\delta k=-e\mathcal E\tau/\hbar$. To first order, and at zero temperature, the occupation changes by

$$
\delta f=-\delta k\,\frac{\partial f_0}{\partial k_x}=\delta k\,\cos\varphi\;\delta(k-k_F).
$$

There is one state per $\mathbf k$, so the field-induced density of $\sigma_y$ is

$$
s_y=\int\frac{k\,dk\,d\varphi}{4\pi^2}\,\cos\varphi\;\delta f
=\frac{k_F\,\delta k}{4\pi^2}\int_0^{2\pi}\cos^2\varphi\,d\varphi
=\frac{k_F\,\delta k}{4\pi}.
$$

The current contains the same integral multiplied by $-ev$:

$$
J_x=-ev\,\frac{k_F\,\delta k}{4\pi}=\frac{e^2v\tau k_F}{4\pi\hbar}\,\mathcal E=en\mu\mathcal E,
\qquad n=\frac{k_F^2}{4\pi},\quad \mu=\frac{e\tau v}{\hbar k_F}.
\tag{5}
$$

Scattering fixes how large $J_x$ and $s_y$ are for a given field, but not their ratio. The spin polarization per carrier is

$$
\frac{|s_y|}{n}=\frac{|\delta k|}{k_F}=\frac{\mu\mathcal E}{v},
\tag{6}
$$

the drift speed divided by the surface speed. At a given current and density the polarization is $J/(env)$, so a slower cone gives more spin per unit current.

The filled states below the Fermi level need care, because an unbounded cone has infinitely many of them. Let $\mathbf m$ lie along $y$. The exchange term then shifts the cone by $q=\Delta/(\hbar v)$, and a state of the lower branch has $\langle\sigma_y\rangle=-(k_x+q)/|\mathbf k+q\hat{\mathbf x}|$. If the sea is cut off at $|\mathbf k|=\Lambda\gg q$, expansion to first order in $q$, with $\partial(k_x/k)/\partial k_x=\sin^2\varphi/k$, gives

$$
s_y^{\rm sea}=-q\int_0^\Lambda\frac{k\,dk}{4\pi^2}\int_0^{2\pi}\frac{\sin^2\varphi}{k}\,d\varphi
=-\frac{q\Lambda}{4\pi}.
\tag{7}
$$

For $q=0.02\ \mathrm{nm^{-1}}$, direct summation gives $-0.00159$ and $-0.00318\ \mathrm{nm^{-2}}$ at cutoffs of 1 and $2\ \mathrm{nm^{-1}}$. Inserted in (1), this spin would mean an equilibrium current that grows with an arbitrary cutoff.

A complete lattice band has no such current, since the integral of $\partial E/\partial k_x$ over a periodic zone is zero. Its spin need not vanish. A two-dimensional lattice band with an in-plane exchange term, used here to show this point and not as a model of the surface, has zero mean velocity to within $10^{-8}$ and a mean $\sigma_y$ of $-0.115$ per cell. Away from the cone the lattice velocity operator is no longer proportional to $\boldsymbol\sigma\times\hat{\mathbf z}$. Relation (1) therefore applies to the changes of $\mathbf J$ and $\mathbf S$ caused by an electric field at fixed $\mathbf m$, provided that the states responsible lie where the Hamiltonian (2) describes the band.

With that meaning, (1) gives part of the spin-orbit torque. Write $\mathbf s=2\mathbf S/\hbar$. The exchange energy per area is $u=\Delta\,\mathbf m\cdot\mathbf s$, and a magnet of magnetization $M_s$ and thickness $t$ feels the field $\mathbf B=-(M_st)^{-1}\partial u/\partial\mathbf m=-\Delta\,\mathbf s/(M_st)$. Since $\mathbf s_\parallel=-\hat{\mathbf z}\times\mathbf J/(ev)$, its in-plane part is

$$
\mathbf B_\parallel=\frac{\Delta}{ev\,M_st}\,\hat{\mathbf z}\times\mathbf J ,
\tag{8}
$$

and the torque per area is

$$
\mathbf T=M_st\,\mathbf m\times\mathbf B=-\Delta\,\mathbf m\times\mathbf s
=\frac{\Delta}{ev}\,\mathbf m\times(\hat{\mathbf z}\times\mathbf J)-\Delta\,s_z\,\mathbf m\times\hat{\mathbf z}.
\tag{9}
$$

The sign can be checked from the electrons' side. The exchange term changes their spin at the rate $(i\hbar)^{-1}\langle[\hbar\boldsymbol\sigma/2,\Delta\,\mathbf m\cdot\boldsymbol\sigma]\rangle=\Delta\,\mathbf m\times\langle\boldsymbol\sigma\rangle$, which is opposite to the torque on the magnet. The current fixes the first term of (9); the second needs a separate calculation of $s_z$. If part of the current flows sideways, as in a Hall effect, $\mathbf J$ in (9) is, for the ideal cone, the whole current vector and not its component along the field. On a real surface this is not reliable for the intrinsic Hall current: with the Fermi level $E_F$ above the gap it comes from states with $k>k_F$, and a share $E_F/E$ of it comes from beyond the energy $E$. In the example below, half of it comes from energies beyond the bulk band edge, where (2) no longer describes the band; the whole intrinsic Hall current there is about 2% of $J$.

On the opposite face the outward normal is reversed, and with it the helicity. Equal currents on the two faces then carry opposite spins, and the total over the film cancels. A magnet on one face couples to that face, so the $\mathbf J$ in (8) is the current of that face. If the faces share the film current equally, it is half the total.

Two changes to the kinetic term show how (1) fails. If the speeds along $x$ and $y$ differ, the derivation gives $J_x=-(2ev_x/\hbar)S_y$ and $J_y=(2ev_y/\hbar)S_x$. Each component is still proportional to a spin component, but with its own constant. A quadratic term $\hbar^2k^2/2m^*$ is more serious, because it adds the velocity $\hbar\mathbf k/m^*$, which is not a spin operator. For $\Delta=0$ it leaves the spin directions unchanged and raises the group speed of the upper branch at the Fermi level to $v+\hbar k_F/m^*$. Only this branch is counted: the quadratic term also bends the lower branch up through the Fermi level, but at a wave number (about $2.4\ \mathrm{nm^{-1}}$ in the example below) where the expansion in $k$ no longer describes the surface. In the kinetic calculation above, the current integral is multiplied by this speed instead of $v$, while the spin integral keeps its form, so

$$
\frac{J}{S}=\frac{2ev}{\hbar}\left(1+\frac{\hbar k_F}{m^*v}\right).
\tag{10}
$$

Scattering that itself depends on spin and momentum also adds to the velocity operator and lies outside (1).

For numbers, take rough values for a surface like that of Bi$_2$Se$_3$: $v=5\times10^5$ m/s, a Fermi level 0.10 eV above the Dirac point, a mobility of 1000 cm²/Vs and a field of 1 kV/cm. With $\hbar v=0.329$ eV nm,

$$
k_F=\frac{0.10}{0.329}=0.304\ \mathrm{nm^{-1}},\qquad
n=\frac{k_F^2}{4\pi}=7.35\times10^{11}\ \mathrm{cm^{-2}} .
$$

The drift speed is $\mu\mathcal E=10^4$ m/s, so the polarization (6) is $10^4/(5\times10^5)=2\%$. The sheet current is $J=en\mu\mathcal E=11.8$ A/m, and

$$
S=\frac{\hbar J}{2ev}=7.35\times10^{9}\,\hbar/\mathrm{cm^2}=7.75\times10^{-21}\ \mathrm{J\,s/m^2}.
$$

As a test of the first-order treatment, group velocities and eigenvector spins were integrated separately over the displaced disc. They give 11.7708 A/m and $s_y/2=-7.347\times10^{9}$ cm$^{-2}$, in agreement with these values and with the sign in (1). With $\Delta=10$ meV and an insulating magnet of 140 kA/m and 5 nm thickness, (8) gives 0.34 mT.

At a given surface current, the largest corrections to the spin density estimated here come from band curvature and reduced spin. For a rough curvature mass of 0.25 electron masses, with the Fermi level held at 0.10 eV, $J/S$ at zero temperature is 1.25 times the cone value; at 300 K, with the same chemical potential and a constant scattering time, it is about 1.29 times. Hexagonal warping of 0.13 eV nm³ alone changes it by 0.2% at zero temperature and by 0.8% at 300 K, for a constant scattering time. At the same 11.8 A/m the spin density falls to $5.9\times10^9\,\hbar/\mathrm{cm^2}$, and the exchange field to $0.336/1.251=0.27$ mT. If the true spin is a rough 0.6 of the model's $\sigma$, the true spin density is $3.5\times10^9\,\hbar/\mathrm{cm^2}$, less than half the ideal figure. The exchange field is not reduced again, because $\Delta$ was defined by its coupling to $\sigma$. As-grown Bi$_2$Se$_3$ is often electron-doped enough to put the Fermi level near or inside the bulk conduction band, so the level assumed here requires compensation or gating.

The other effects estimated here are smaller or leave the ratio alone. At 300 K and a fixed chemical potential, the cone holds 1.22 times its zero-temperature electron density, plus holes amounting to 0.3% of it. At a constant scattering time $J$ and $S$ both rise by only about 1%, because the current depends on the states near the Fermi level and not on the density alone. Their ratio in the ideal cone does not change. A 10 nm film with its bulk band edge 0.10 eV above the Fermi level has thermally excited bulk carriers equal to roughly 4% of the surface density, for a bulk mass of 0.15 electron masses and the density of states of a thick crystal; the splitting of the bulk band into subbands, neglected here, can change this share by a factor of about two. The mass was taken as isotropic; in Bi$_2$Se$_3$ the mass along the $c$ axis is heavier, and values of 0.45 to 0.75 electron masses would raise the share to 7–9%. If they had the surface mobility and carried no spin, they would add the same share to the current of one face without adding spin. An exchange gap from a perpendicular $\mathbf m$ lowers $k_F^2$, and so $n$, by $(\Delta/E_F)^2=1\%$ at fixed Fermi level $E_F$. The parameter for field-driven mixing of the two branches, $e\mathcal E\hbar v/(2E_F)^2$, is $8\times10^{-4}$, about 4% of the relative disc shift $|\delta k|/k_F$, which is also linear in the field; in the ideal cone this mixing leaves (1) intact. The mean free path $\ell=v\tau$ is 20 nm, so $k_F\ell\approx6$. That makes the kinetic estimate of $J$ from the field approximate, whereas the conversion of a known $J$ into $S$ does not rest on it.

## Computed values

```
CHECKS (hbar = v = e = 1)
largest continuity error: 2.6e-15
two-electron ground state Jx, Jy: [ 1.06307 -1.33259]
two-electron ground state <sigma>: [-1.33259 -1.06307 -0.49726]
cone sea sigma_y, shift 0.02/nm, cutoff 1/nm: -0.001591 1/nm2
cone sea sigma_y, shift 0.02/nm, cutoff 2/nm: -0.003183 1/nm2
lattice band mean velocity below 1e-8: True
lattice band mean sigma_y per cell: -0.1151
INPUTS (rough)
surface speed: 5e+05 m/s
Fermi level above Dirac point: 0.1 eV
mobility: 1000 cm2/Vs
electric field: 1 kV/cm
exchange energy: 10 meV
magnetization: 140 kA/m
magnet thickness: 5 nm
curvature mass: 0.25 electron masses
warping coefficient: 0.13 eV nm3
true-spin fraction: 0.6
film thickness: 10 nm
bulk band edge above Fermi level: 0.1 eV
bulk mass: 0.15 electron masses
temperature: 300 K
RESULTS, IDEAL CONE
hbar v: 0.3291 eV nm
Fermi wave number: 0.3039 1/nm
carrier density: 7.347e+11 1/cm2
scattering time: 40 fs
Fermi disc shift: 0.006077 1/nm
sheet current: 11.77 A/m
spin density magnitude: 7.347e+09 hbar/cm2
spin density magnitude, SI: 7.748e-21 J s/m2
spin polarization: 2 %
disc integral: current: 11.7708 A/m
disc integral: sigma_y / 2: -7.34678e+09 1/cm2
exchange field on magnet: 0.3363 mT
NEGLECTED EFFECTS
J/S relative to cone, curvature: 1.25
J/S relative to cone, warping: 1.00199
J/S relative to cone, both: 1.251
sigma-spin at same J, both: 5.871e+09 hbar/cm2
true spin at same J, both: 3.523e+09 hbar/cm2
300 K electrons / zero-T density: 1.217
300 K holes / zero-T density: 0.002779
bulk carriers / surface carriers: 0.04146
(exchange energy / Fermi energy)^2: 0.01
interband mixing e E hbar v / (2 E_F)^2: 0.0008228
mean free path: 20 nm
k_F times mean free path: 6.077
```
